Conductance of an interacting region from the energy of a ring

Two quantum dots that repel each other sit in a chain of further dots. Close the chain into a ring of 18 sites, compute how much the ground-state energy changes when half a flux quantum is threaded through it, and divide by the same change for a clean ring of equal length. One might expect the square of this ratio to be the conductance in units of e²/h. For long rings that square tends to 0.44. The conductance is 0.748. A better formula, applied to the 18-site ring alone, gives 0.764, which is still off in the second digit. Each discrepancy has its own cause, and removing them one after the other yields a usable scheme.

**The model and the aim**

The particles are spinless fermions on a chain with hopping t. Energies are measured in t, lengths in sites, and ħ = 1. On the two dots, sites 1 and 2, the interaction is

V (n₁ − ½)(n₂ − ½).

The other sites are leads without interaction, with band energy ε(k) = −2 cos k and Fermi velocity v = 2 sin k_F. The ring has L sites in all and N particles. One lead bond carries the phase e^{iφ}, where φ is 2π times the flux divided by h/e. The quantity wanted is the linear conductance at zero temperature of the same region between infinite leads, g = |τ|² in units of e²/h, where τ is the transmission amplitude at the Fermi level.

A ring has no reservoirs and no dissipation, so it cannot carry out a transport measurement. It can, however, reveal |τ|, because its levels depend on how waves pass the region.

**Why the ratio of energies fails**

Take first a region without interaction. Let a and b be the amplitudes arriving from the left and the right, and let r and r′ be the reflection amplitudes. Time reversal makes τ equal in both directions. The outgoing waves are τa + r′b to the right and ra + τb to the left. Each travels once round the ring and arrives on the other side:

a = e^{i(kL+φ)} (τa + r′b),  b = e^{i(kL−φ)} (ra + τb).

With z = e^{−ikL}, a solution requires

(z e^{−iφ} − τ)(z e^{iφ} − τ) − rr′ = z² − 2zτ cos φ + τ² − rr′ = 0.

Write τ = |τ|e^{iδ}. Unitarity gives rr′ = −|r|²e^{2iδ}, so τ² − rr′ = e^{2iδ}. Division by z e^{iδ} leaves

cos(kL + δ) = |τ| cos φ.

The levels therefore obey kL + δ = 2πn ± θ, with θ = arccos(|τ| cos φ). The transmission enters through an arccosine. This is the first defect of the naive ratio: reflection mixes the two directions of motion, and the levels respond nonlinearly.

The total energy follows by adding levels in pairs. Let κ satisfy κL + δ(κ) = 2πn, and let q be the distance of a level from κ. Expanding the level condition to second order in 1/L, with primes for derivatives in k, gives

q± = ±θ/L + (θθ′ ∓ δ′θ)/L².

The terms with δ′ cancel in the sum of the pair, so

ε(κ+q₊) + ε(κ+q₋) = 2ε + (2ε′θθ′ + ε″θ²)/L² = 2ε + (ε′θ²)′/L².

The correction is a total derivative. Levels κ are spaced by 2π/L, so the sum over pairs becomes (L/2π)∫dk from the band bottom, where ε′ = 0, to k_F, where ε′ = v. For odd N, one level near the band bottom, or bound below it, is left over, and its flux dependence is at most of order 1/L². Hence

E(φ) = const + (v/2πL) θ².

For even N the filled levels pair as 2πn + θ and 2π(n+1) − θ. Their half-distance is π − θ, which replaces θ. This counting assumes that τ does not vanish between the band bottom and k_F, as in a chain with hopping between neighbours only. A zero of τ below the Fermi level, such as a side-coupled site produces, shifts δ by π and reverses the sign s introduced next. The angle A defined below then changes sign and the curvatures at φ = 0 and φ = π trade places, while sin²A is unaffected. For the chain, with s = +1 for odd N and s = −1 for even N, both cases read

E(φ) = const + (v/2πL) arccos²(s|τ| cos φ).  (1)

**Choosing what to read off**

Let a now denote arccos|τ|. For odd N, θ is a at φ = 0 and π − a at φ = π. Define

A_L = L s [E(π) − E(0)]/v.

Its limit is

A = [(π − a)² − a²]/2π = π/2 − a = arcsin|τ|,  so  g = sin²A.  (2)

For even N the two energies exchange roles, and s restores the sign. A clean ring has A = π/2. For the dots A = 1.0447, so the naive ratio is 1.0447/1.5708 = 0.665 and its square is 0.44, whereas sin²A = 0.748. For weak transmission, A ≈ |τ|, and the naive square gives (2/π)²g, too small by a factor of about 0.41.

The persistent current offers a second reading. From cos θ = s|τ| cos φ one has dθ/dφ = s|τ| sin φ/sin θ. At φ = π/2, θ = π/2, and therefore

dE/dφ = (v/πL) θ dθ/dφ = s v|τ|/(2L).  (3)

The current is e/ħ times this slope, up to sign. The slope is linear in |τ|, but it needs a complex Hamiltonian, while φ = 0 and φ = π need real ones.

A third reading is the flux curvature. At φ = 0 and odd N, dθ/dφ vanishes. Differentiating sin θ dθ/dφ = |τ| sin φ once more gives d²θ/dφ² = |τ|/sin a = cot a, so

d²E/dφ² = (v/πL) a cot a.  (4)

The factor a cot a runs from 1 at full transmission to π|τ|/2 at weak transmission. It can be inverted for a, but it is not proportional to g. At φ = π the curvature is −(v/πL)(π − a) cot a, which diverges as |τ| → 1 because two levels cross there. The energy difference stays finite at the crossing and is the reading used below.

**What allows interactions**

The pairing argument used single-particle levels, which the dots do not have. To go further, write the energy as an integral over imaginary frequency. Choose the chemical potential so that k_F L + δ = πN, halfway between levels. The level condition continued to frequency iω then contains

cos(πN + iωL/v) − |τ| cos φ = −s [cosh x + s|τ| cos φ],  x = ωL/v.

The grand potential of free fermions is −∫dω/2π times the logarithm of this determinant. Drop the flux-independent factor e^x/2 and add both signs of ω:

Ω(φ) = −(v/πL) ∫₀^∞ dx ln(1 + 2 cos θ e^{−x} + e^{−2x}),  cos θ = s|τ| cos φ.

The logarithm equals 2 Σ (−1)^{n+1} cos(nθ) e^{−nx}/n. Integration turns it into 2 Σ (−1)^{n+1} cos(nθ)/n² = π²/6 − θ²/2. The result is vθ²/(2πL) − πv/(6L), which is Eq. (1) again. This form shows that only frequencies of order v/L matter.

With interactions, the energy can be written as a functional of the self-energy Σ of the region that is stationary at the true Σ. Closing the ring alters the propagator inside the region appreciably only in a frequency window of width v/L, so Σ changes by order 1/L. Because of stationarity, using the Σ of infinite leads instead costs only order 1/L². Within the window, Σ may be replaced by its value at the Fermi level, again up to order 1/L². What remains is a free problem, with Σ(0) added to the Hamiltonian of the region.

This needs a local Fermi liquid: Σ(0) must be free of decay, so that an electron at the Fermi level leaves the region elastically. The same Σ(0) then fixes both |τ| in Eq. (1) and the zero-temperature conductance. The argument fails if the ground state keeps a degeneracy, such as a free local moment, and it needs leads without interaction.

**Why one ring is not enough**

Equation (1) is the leading term. The phase δ and the modulus |τ| depend on energy, and the region has an internal response time. These effects enter as powers of 1/L. For the dots with V = 2 at half filling, N = L/2 and v = 2, the ground-state energies at φ = 0 and φ = π come from diagonalization in the full many-particle space, by the Lanczos method for the larger rings. At L = 18 that space has 48,620 states.

L = 8: A_L = 1.10668, sin²A_L = 0.800
L = 12: A_L = 1.07833, sin²A_L = 0.776
L = 16: A_L = 1.06724, sin²A_L = 0.767
L = 18: A_L = 1.06396, sin²A_L = 0.764

A straight line in 1/L through the last two points gives

A ≈ (18 × 1.06396 − 16 × 1.06724)/2 = 1.038,

hence g ≈ 0.742. This goes past the limit, so curvature in 1/L matters at these sizes. A polynomial in 1/L through all chosen sizes has the value at 1/L = 0

A = Σᵢ A_{Lᵢ} Πⱼ≠ᵢ Lᵢ/(Lᵢ − Lⱼ).  (5)

With L = 8, 10, 12, 14, 16 and 18 this gives A = 1.0447 and g = 0.7478. Leaving out L = 8 changes neither number at the digits shown. Here the angle is extrapolated and the sine is taken last; extrapolating sin²A_L would lead to the same limit.

The price is noise. Some weights in Eq. (5) reach about 1400 for these six sizes, so the energies must be converged far beyond the accuracy wanted in A. The scheme suits diagonalization, whose errors are tiny, better than a method with statistical errors.

**Cases with known answers**

A single site of energy ε₀ in a free chain tests the readings away from half filling. Continuity at the site gives 1 + r = τ. The equation at that site then gives τ(ε₀ − 2i sin k) = −2i sin k, so

g = v²/(v² + ε₀²).

For ε₀ = 1.2 and one-third filling, v² = 3 and g = 3/4.44 = 0.6757. Rings of 51 to 147 sites, extrapolated by Eq. (5), return 0.6757 from the energy difference, from the current and from the curvature.

A narrow resonance shows what "large L" means. Let one site of energy ε₀ = 0.1 be joined to both leads by hopping w = 0.3. At the band centre each lead gives that site a self-energy −iw², so

g = 4w⁴/(ε₀² + 4w⁴) = 0.0324/0.0424 = 0.764.

An 18-site ring yields 0.593. The half-width of the resonance is about 2w²/(1 − w²) ≈ 0.20, where the denominator comes from the energy slope of the lead self-energy. This corresponds to a length v/0.20 ≈ 10 sites, and 18 is not large compared with 10. Rings of 82 to 402 sites extrapolate to 0.764. An interacting region with a low energy scale of its own makes the same demand on L.

With interaction, symmetry supplies an answer. Let three neighbouring sites interact at half filling. Reflection about the middle site separates even and odd waves, with scattering factors S_e and S_o of modulus 1, and τ = (S_e − S_o)/2. The exchange of particles and holes, with alternating signs on neighbouring sites, respects this reflection and makes both factors real at the band centre. Thus |τ| is 0 or 1. It is 1 at V = 0 and cannot jump while the ground state evolves smoothly. Rings of 8 to 16 sites with V = 1 on both bonds give A = 1.5708, hence g = 1.0000.

**Why two dots reflect**

Reflection about the centre of a bond exchanges the two sublattices, so this protection is absent for two dots. Particle-hole symmetry leaves a self-energy at the Fermi level that merely changes their bond from 1 to a real value b. Each lead adds −i to the energy of its neighbouring dot. The inverse propagator at the band centre is the matrix with i on the diagonal and b off it, so |G₁₂| = b/(1 + b²), and

g = 4b²/(1 + b²)².

To first order in V, exchange strengthens the bond by V⟨c₁†c₂⟩. In the half-filled chain this average is ∫dk/2π cos k from −π/2 to π/2, which is 1/π. Hence b ≈ 1 + V/π. With χ = 2 arctan b − π/2, the conductance is cos²χ and χ ≈ V/π. The ring gives only |χ| = π/2 − A, so the sign must come from continuity: positive for weak repulsion, negative for weak attraction. Rings of 6 to 14 sites at V = ±0.1 give [χ(V) − χ(−V)]/2V = 0.3181, against 1/π = 0.3183.

At V = 2 the first-order bond would be 1.64, with g = 0.79. The ring result corresponds to b = 1.74 and g = 0.748. Repulsion makes the bond stronger, and the dots reflect because this bond no longer matches the leads. A bond weakened to 1/b would have the same conductance.

**The numbers for a device**

Let t = 0.05 meV and V = 0.10 meV, rough values for gate-defined dots in GaAs, with all spins aligned by a field of 10 T in the plane of the electron layer. A perpendicular field of this strength would change the orbitals and the hopping strongly. Even in the plane, the magnetic length of 8 nm is comparable to the thickness of the layer, so the field raises the effective mass along one direction; t and V are meant as values at this field. Then

G = 0.7478 × 38.74 µS ≈ 29 µS.

The 14-site ring would carry 0.77 nA at φ = π/2. Equation (3) gives 0.865 × 0.05 meV/14 = 3.09 µeV for the slope, or 0.75 nA; the rest is a finite-length correction. Extrapolating the current from rings of 6 to 14 sites gives g = 0.7478 as well.

At 50 mK, kT is 4.3 µeV. Averaging the transmission of a fixed bond b over the thermal window lowers g by 0.001; the energy dependence of the self-energy and inelastic scattering, which also enter at order T², are left out. A level mismatch of 10 µeV between the dots, split as +5 and −5 µeV, lowers g by 0.010, as found by comparing rings of the same sizes, 8 to 14, with and without it. Shifting one dot alone by 10 µeV lowers g by 0.0085. With a g-factor of 0.44, the Zeeman energy is 0.255 meV. It exceeds the occupied band width 2t = 0.10 meV by 36 kT, so other spins are frozen out in this model.

The weakest assumption is that the lead dots do not interact. Real neighbouring dots do, unless gates screen them strongly, and a long uniform chain of dots is itself an unusual lead. For a uniform chain with repulsion V_l < 2t between neighbours at half filling, the known Luttinger parameter is

K = π/[2(π − arccos(V_l/2t))].

A weak barrier then reflects more at low energy, with probability growing as energy^{−2(1−K)}. A residual V_l of 10 µeV gives K = 0.940. Between the energies 2t and kT, the power law would raise a weak reflection by a factor of (2/0.0862)^{0.12} ≈ 1.46. The dots are not a weak barrier, however, and V_l also strengthens the lead bonds, to first order by V_l/π, which is 0.064t here. This brings the lead bonds closer to the dot bond of 1.74t and lowers the reflection. The two effects oppose each other, so the power law alone does not give the change of g at 50 mK.

The ring formula cannot supply this correction by giving its own leads an interaction. Even without a barrier, the flux energy of an interacting ring is πuK/(2L), where u is the velocity of its density waves. Equation (2) would then take πuK/(2v) for the angle arcsin|τ|, although nothing reflects. This error alone is small, because uK equals v to first order in V_l: the angle is 1.569 at V_l = 0.2t and 1.530 at V_l = t. The serious failure appears once there is a barrier. For such leads the length dependence contains powers set by K, and both the free-lead formula and its polynomial extrapolation lose their basis.
